# Pore radius from the pressure dependence of gas permeance: a program that tests the result

```python
"""
Pore radius from gas permeance without porosity or tortuosity.
Result under test: if permeance = I + S*p_mean for additive Poiseuille and
Knudsen fluxes, then a = (16/3)*mu*vbar*S/I for equal long cylindrical pores.
a: pore radius; mu: gas viscosity; vbar: mean molecular speed;
I, S: intercept and slope; B = porosity/(tortuosity^2 * thickness).
Kinetic comparison: v0 = sqrt(2RT/M), delta = a*p/(mu*v0), and
permeance = B*a*v0*G(delta)/(2RT), with G from the linearized BGK equation.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import eval_legendre

rng = np.random.default_rng(12)
R = constants.R
torr = constants.torr
nm = 1e-9

# Chosen example: nitrogen and a rough anodic-alumina membrane regime
T = 298.0
M = 0.028014
mu = 17.8e-6
thickness = 60e-6
p_torr = np.array([300., 600., 900., 1200., 1500.])
readings = np.array([6.99, 7.51, 8.13, 8.66, 9.26]) * 1e-5
vbar = np.sqrt(8 * R * T / (np.pi * M))
v0 = np.sqrt(2 * R * T / M)


def radius_from_line(slope_per_pa, intercept):
    return 16 / 3 * mu * vbar * slope_per_pa / intercept


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (x + 1) * (high - low) / 2, w * (high - low) / 2


# Poiseuille coefficient from a finite-volume solution of Stokes flow
cells = 600
h = 1 / cells
centres = (np.arange(cells) + 0.5) * h
faces = np.arange(cells + 1) * h
conduct = faces / h
conduct[-1] = 1 / (h / 2)
bands = np.zeros((3, cells))
bands[1] = conduct[:-1] + conduct[1:]
bands[0, 1:] = -conduct[1:-1]
bands[2, :-1] = -conduct[1:-1]
velocity = solve_banded((1, 1), bands, centres * h)
poiseuille_coeff = np.sum(2 * centres * h * velocity)
assert abs(poiseuille_coeff - 1 / 8) < 1e-5

# Knudsen coefficient: trace molecules back to a linear wall density
rho, w_rho = gauss(60, 0, 1)
phi, w_phi = gauss(100, 0, np.pi)
theta, w_theta = gauss(30, 0, np.pi)
back = (rho[:, None] * np.cos(phi)
        + np.sqrt(1 - rho[:, None]**2 * np.sin(phi)**2))
plane_mean = np.sum(2 * rho[:, None] * w_rho[:, None]
                    * 2 * w_phi * back)
axial_shift = np.cos(theta) / np.sin(theta)
polar = np.sum(w_theta * np.sin(theta) * np.cos(theta) * axial_shift)
knudsen_coeff = plane_mean * polar / (4 * np.pi)
assert abs(knudsen_coeff - 2 / 3) < 1e-4


# Constant-flux pressure profiles, found by shooting with a large drop
def pore_flow_per_drop(a, length, p_mean):
    def mobility(p):
        return (knudsen_coeff * a * vbar
                + poiseuille_coeff * a**2 * p / mu) / (R * T)
    reference = mobility(p_mean)

    def miss(j):
        sol = solve_ivp(
            lambda x, y: -j * reference / mobility(y * p_mean),
            (0, 1), [1.3], rtol=1e-8, atol=1e-10)
        return sol.y[0, -1] - 0.7
    low = 0.6 * mobility(0.7 * p_mean) / reference
    high = 0.6 * mobility(1.3 * p_mean) / reference
    j = brentq(miss, low, high, xtol=1e-10)
    return np.pi * a**2 * j * reference / (0.6 * length)


def bundle_radius(radii, lengths):
    pressures = np.array([300., 900., 1500.]) * torr
    flows = [sum(pore_flow_per_drop(a, ell, p)
                 for a, ell in zip(radii, lengths)) for p in pressures]
    flows = np.array(flows)
    slope, intercept = np.polyfit(pressures, flows / flows[0], 1)
    return radius_from_line(slope, intercept)


lengths = np.array([60e-6, 75e-6, 100e-6])
equal_recovered = bundle_radius(np.full(3, 100 * nm), lengths)
assert abs(equal_recovered / (100 * nm) - 1) < 5e-4
unequal = np.array([80., 100., 130.]) * nm
unequal_recovered = bundle_radius(unequal, lengths)
weighted = np.sum(unequal**4 / lengths) / np.sum(unequal**3 / lengths)
assert abs(unequal_recovered / weighted - 1) < 5e-4


# Linearized BGK flow in a tube: Galerkin solution using chords of a disc
class TubeBGK:
    def __init__(self, basis, nodes):
        alpha, wa = gauss(nodes, 0, np.pi / 2)
        q, wq = gauss(nodes, 0, 1)
        z, wz = np.polynomial.legendre.leggauss(2 * basis + 2)
        half = np.cos(alpha)[:, None]
        self.t = 2 * half * q**3
        wt = 2 * half * 3 * q**2 * wq
        span = half - self.t / 2
        mid = span[:, :, None] * z
        y2 = np.sin(alpha)[:, None, None]**2
        r2a = (mid + self.t[:, :, None] / 2)**2 + y2
        r2b = (mid - self.t[:, :, None] / 2)**2 + y2
        fa = np.array([eval_legendre(k, 2 * r2a - 1)
                       for k in range(basis)])
        fb = np.array([eval_legendre(k, 2 * r2b - 1)
                       for k in range(basis)])
        weight = (4 / np.pi * wa[:, None] * half * wt * span)
        self.pair = np.einsum('katm,latm,m,at->atkl', fa, fb, wz,
                              weight, optimize=True)
        self.norm = np.diag(1 / (2 * np.arange(basis) + 1))
        self.basis = basis

    def flow(self, delta):
        step = 0.15
        y = np.arange(-22, 2.5, step)
        c = np.exp(y)
        kernel = np.exp(-c**2 - delta * self.t[:, :, None] / c) @ c * step
        matrix = np.tensordot(kernel, self.pair, axes=([0, 1], [0, 1]))
        source = np.zeros(self.basis)
        source[0] = 1
        psi = np.linalg.solve(self.norm - delta * matrix, source)
        return matrix[0] @ psi


bgk = TubeBGK(9, 48)
bgk_coarse = TubeBGK(6, 32)
free_limit = 8 / (3 * np.sqrt(np.pi))
assert abs(bgk.flow(1e-4) - free_limit) < 2e-3
g20, g40 = bgk.flow(20.), bgk.flow(40.)
viscous_slope = (g40 - g20) / 20
slip_intercept = 2 * (g40 - 10) - (g20 - 5)
assert abs(viscous_slope - 0.25) < 3e-3
assert np.sqrt(np.pi) / 2 < slip_intercept < free_limit


# Random walk: mean time before first wall contact equals the BGK flow
def random_walk_flow(delta, number):
    radius = np.sqrt(rng.random(number))
    pos = np.column_stack((radius, np.zeros(number)))
    total = np.zeros(number)
    live = np.arange(number)
    while len(live):
        c = rng.normal(0, np.sqrt(0.5), (len(live), 2))
        b = np.sum(pos * c, axis=1)
        cc = np.sum(c**2, axis=1)
        gap = np.maximum(1 - np.sum(pos**2, axis=1), 0)
        wall = (-b + np.sqrt(b**2 + cc * gap)) / cc
        collision = rng.exponential(1 / delta, len(live))
        time = np.minimum(wall, collision)
        total[live] += time
        keep = collision < wall
        pos = (pos + c * time[:, None])[keep]
        live = live[keep]
    return total.mean(), total.std() / np.sqrt(number)


walk_mean, walk_error = random_walk_flow(1.0, 300000)
g_one = bgk.flow(1.0)
assert abs(walk_mean - g_one) < 5 * walk_error


# Partly specular walls: follow free paths until a diffuse wall event
def path_to_diffuse(diffuse_fraction, number):
    radius = np.sqrt(rng.random(number))
    angle = 2 * np.pi * rng.random(number)
    pos = np.column_stack((radius, np.zeros(number)))
    direction = np.column_stack((np.cos(angle), np.sin(angle)))
    total = np.zeros(number)
    live = np.arange(number)
    while len(live):
        b = np.sum(pos * direction, axis=1)
        gap = np.maximum(1 - np.sum(pos**2, axis=1), 0)
        distance = -b + np.sqrt(b**2 + gap)
        total[live] += distance
        pos = pos + direction * distance[:, None]
        normal_part = np.sum(pos * direction, axis=1)
        direction = direction - 2 * normal_part[:, None] * pos
        keep = rng.random(len(live)) > diffuse_fraction
        pos, direction, live = pos[keep], direction[keep], live[keep]
    return total.mean(), total.std() / np.sqrt(number)


diffuse_fraction = 0.9
path, path_error = path_to_diffuse(diffuse_fraction, 300000)
specular_gain = (2 - diffuse_fraction) / diffuse_fraction
diffuse_path = 8 / (3 * np.pi)
assert abs(path - diffuse_path * specular_gain) < 5 * path_error

# Fit the example readings and propagate correlated errors
(slope_torr, intercept), cov = np.polyfit(p_torr, readings, 1, cov=True)
slope_pa = slope_torr / torr
radius = radius_from_line(slope_pa, intercept)
relative_variance = (cov[0, 0] / slope_torr**2 + cov[1, 1] / intercept**2
                     - 2 * cov[0, 1] / (slope_torr * intercept))
radius_error = radius * np.sqrt(relative_variance)
fitted = intercept + slope_torr * p_torr
scatter = np.sqrt(np.sum((readings - fitted)**2) / (len(p_torr) - 2))
trials = fitted[:, None] + rng.normal(0, scatter, (len(p_torr), 30000))
trial_slope, trial_intercept = np.polyfit(p_torr, trials, 1)
trial_radius = radius_from_line(trial_slope / torr, trial_intercept)
assert abs(trial_radius.std() / radius_error - 1) < 0.05
B = intercept * R * T / (2 / 3 * radius * vbar)
structure = B * thickness


# Apply the additive formula to permeances predicted by BGK theory
def kinetic_line(a, solver=bgk):
    pressures = p_torr * torr
    deltas = a * pressures / (mu * v0)
    values = np.array([solver.flow(d) for d in deltas])
    permeance_over_B = a * v0 * values / (2 * R * T)
    slope, offset = np.polyfit(pressures, permeance_over_B, 1)
    return slope, offset, deltas, values


def apparent_radius(a, solver=bgk):
    slope, offset, _, _ = kinetic_line(a, solver)
    return radius_from_line(slope, offset)


kinetic_radius = brentq(lambda a: apparent_radius(a) - radius,
                        0.5 * radius, 2 * radius, xtol=1e-14)
coarse_radius = brentq(lambda a: apparent_radius(a, bgk_coarse) - radius,
                       0.5 * radius, 2 * radius, xtol=1e-14)
assert abs(coarse_radius / kinetic_radius - 1) < 2e-3
kin_slope, kin_offset, deltas, flows = kinetic_line(kinetic_radius)
kinetic_structure = slope_pa / kin_slope * thickness
additive_flows = free_limit + deltas / 4
excess = additive_flows / flows - 1
test_radii = np.array([10., 100., 500., 2000.]) * nm
apparent = np.array([apparent_radius(a) for a in test_radii])
assert apparent[0] < 0 and apparent[-1] > test_radii[-1]

# Sizes of other neglected effects
spread = 0.10
x, w = np.polynomial.hermite.hermgauss(12)
sample = 1 + spread * np.sqrt(2) * x
spread_bias = np.sum(w * sample**4) / np.sum(w * sample**3) - 1
# Orifices added in series give a Knudsen end length of 8a/3. This is too
# short: the free-molecular wall balance at length 600a gives nearly 7a,
# which makes the radius bias about 0.9 %.
end_knudsen = 8 * radius / (3 * thickness)
end_viscous = 3 * np.pi * radius / (8 * thickness)
end_bias = (1 + end_knudsen) / (1 + end_viscous) - 1
mean_free_path = np.sqrt(np.pi) / 2 * mu * v0 / (900 * torr)

print(f"temperature: {T:.0f} K; molar mass: {M*1000:.3f} g/mol")
print(f"viscosity: {mu*1e6:.1f} uPa s; thickness: {thickness*1e6:.0f} um")
print(f"mean speed vbar: {vbar:.1f} m/s; v0: {v0:.1f} m/s")
for p, value in zip(p_torr, readings):
    print(f"reading at {p:.0f} Torr: {value:.3e} mol/(m2 s Pa)")
print(f"intercept I: {intercept:.4e} mol/(m2 s Pa)")
print(f"slope S: {slope_torr:.4e} mol/(m2 s Pa Torr)")
print(f"slope S: {slope_pa:.4e} mol/(m2 s Pa2)")
print(f"S/I: {slope_pa/intercept:.4e} 1/Pa")
print(f"additive-model radius: {radius/nm:.2f} nm")
print(f"standard error from scatter: {radius_error/nm:.2f} nm")
print(f"B: {B:.1f} 1/m; porosity/tortuosity^2: {structure:.4f}")
print(f"Poiseuille coefficient, numerical: {poiseuille_coeff:.6f}")
print(f"Knudsen coefficient, numerical: {knudsen_coeff:.6f}")
print(f"equal 100 nm pores recovered: {equal_recovered/nm:.3f} nm")
print(f"80,100,130 nm bundle: {unequal_recovered/nm:.2f} nm")
print(f"same bundle, weighted mean: {weighted/nm:.2f} nm")
print(f"mean free path at 900 Torr: {mean_free_path/nm:.1f} nm")
print(f"free-molecular G: {free_limit:.4f}")
print(f"BGK high-pressure intercept: {slip_intercept:.4f}")
print(f"BGK high-pressure slope: {viscous_slope:.5f}")
print(f"G(1), BGK: {g_one:.4f}")
print(f"G(1), random walk: {walk_mean:.4f} +/- {walk_error:.4f}")
print(f"BGK-matched radius: {kinetic_radius/nm:.2f} nm")
print(f"basis/mesh shift: {(kinetic_radius-coarse_radius)/nm:.5f} nm")
print(f"BGK-matched porosity/tortuosity^2: {kinetic_structure:.4f}")
for p, d, g, e in zip(p_torr, deltas, flows, excess):
    print(f"{p:.0f} Torr: delta {d:.3f}, G {g:.4f}, excess {100*e:.1f} %")
for true, found in zip(test_radii, apparent):
    print(f"BGK pore {true/nm:.0f} nm: formula gives {found/nm:.1f} nm")
print(f"additive-model bias for 10 % normal spread: {100*spread_bias:.2f} %")
print(f"pore-end bias, orifices in series (too low): {100*end_bias:.2f} %")
print(f"diffuse fraction {diffuse_fraction:.1f}: "
      f"Knudsen gain {specular_gain:.4f}")
print(f"path gain, random flights: {path/diffuse_path:.4f} "
      f"+/- {path_error/diffuse_path:.4f}")
print(f"additive-model apparent/true radius: {1/specular_gain:.4f}")
print("no test failed")
```

Running it gives:

```
temperature: 298 K; molar mass: 28.014 g/mol
viscosity: 17.8 uPa s; thickness: 60 um
mean speed vbar: 474.6 m/s; v0: 420.6 m/s
reading at 300 Torr: 6.990e-05 mol/(m2 s Pa)
reading at 600 Torr: 7.510e-05 mol/(m2 s Pa)
reading at 900 Torr: 8.130e-05 mol/(m2 s Pa)
reading at 1200 Torr: 8.660e-05 mol/(m2 s Pa)
reading at 1500 Torr: 9.260e-05 mol/(m2 s Pa)
intercept I: 6.4030e-05 mol/(m2 s Pa)
slope S: 1.8967e-08 mol/(m2 s Pa Torr)
slope S: 1.4226e-10 mol/(m2 s Pa2)
S/I: 2.2218e-06 1/Pa
additive-model radius: 100.10 nm
standard error from scatter: 1.91 nm
B: 5009.4 1/m; porosity/tortuosity^2: 0.3006
Poiseuille coefficient, numerical: 0.125000
Knudsen coefficient, numerical: 0.666667
equal 100 nm pores recovered: 100.000 nm
80,100,130 nm bundle: 111.14 nm
same bundle, weighted mean: 111.14 nm
mean free path at 900 Torr: 55.3 nm
free-molecular G: 1.5045
BGK high-pressure intercept: 1.0164
BGK high-pressure slope: 0.24936
G(1), BGK: 1.4583
G(1), random walk: 1.4613 +/- 0.0026
BGK-matched radius: 105.71 nm
basis/mesh shift: -0.00178 nm
BGK-matched porosity/tortuosity^2: 0.3380
300 Torr: delta 0.565, G 1.3934, excess 18.1 %
600 Torr: delta 1.130, G 1.4815, excess 20.6 %
900 Torr: delta 1.694, G 1.5930, excess 21.0 %
1200 Torr: delta 2.259, G 1.7139, excess 20.7 %
1500 Torr: delta 2.824, G 1.8400, excess 20.1 %
BGK pore 10 nm: formula gives -9.7 nm
BGK pore 100 nm: formula gives 92.9 nm
BGK pore 500 nm: formula gives 637.3 nm
BGK pore 2000 nm: formula gives 2822.5 nm
additive-model bias for 10 % normal spread: 2.94 %
pore-end bias, orifices in series (too low): 0.25 %
diffuse fraction 0.9: Knudsen gain 1.2222
path gain, random flights: 1.2206 +/- 0.0017
additive-model apparent/true radius: 0.8182
no test failed
```
